# Does Fano's q stay constant along a perturbed Rydberg series?: test program

```python
"""
Result under test: Fano's q along a Rydberg series crossed by a broad interloper.
Channel 1 is open, channel 2 carries the series, channel 3 the interloper.
The reaction matrix has zero diagonal and off-diagonal elements
a = K12, b = K13, c = K23; the real dipole amplitudes are d1, d2, d3.
With theta_i = pi*(nu_i + mu_i), e = tan(theta3)/b^2, q2 = -d2/(a d1),
q3 = -d3/(b d1), s = c/(a b), the cross section divided by its prefactor
(proportional to the photon energy, so nearly constant over the series) is
  d1^2 (e+q3)^2/(e^2+1) * (eps+q)^2/(eps^2+1),  eps = (tan(theta2)-tau)/w,
  q = [q2 e^2 - (1+s q3) e + q2 - q3 + s] / [(e-s)(e+q3)],
  w = a^2 (e-s)^2/(e^2+1),  tau = a^2 [2s-(1-s^2)e]/(e^2+1).
Energies are in hartree, measured from the threshold of channel 2.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq, curve_fit
from scipy.constants import physical_constants


def direct_sigma(theta2, theta3, couplings, dipoles):
    """Cross section from the condition that closed channels do not grow."""
    a, b, c = couplings
    sines = np.sin([theta2, theta3])
    cosines = np.cos([theta2, theta3])
    closed_block = np.array([[0.0, c], [c, 0.0]])
    to_open = np.array([a, b])
    matrix = np.diag(sines) + cosines[:, None] * closed_block
    closed = np.linalg.solve(matrix, -cosines * to_open)
    amplitude = dipoles[0] + np.dot(dipoles[1:], closed)
    reaction = np.dot(to_open, closed)
    return amplitude**2 / (1 + reaction**2)


def reduced(couplings, dipoles):
    a, b, c = couplings
    d1, d2, d3 = dipoles
    return -d2 / (a * d1), -d3 / (b * d1), c / (a * b)


def numerator_coefficients(q2, q3, s):
    return [q2, -(1 + s * q3), q2 - q3 + s]


def q_formula(e, q2, q3, s):
    top = np.polyval(numerator_coefficients(q2, q3, s), e)
    return top / ((e - s) * (e + q3))


def w_formula(e, a, s):
    return a**2 * (e - s)**2 / (e**2 + 1)


def tau_formula(e, a, s):
    return a**2 * (2 * s - (1 - s**2) * e) / (e**2 + 1)


def closed_form_sigma(t2, e, couplings, dipoles):
    q2, q3, s = reduced(couplings, dipoles)
    a = couplings[0]
    eps = (t2 - tau_formula(e, a, s)) / w_formula(e, a, s)
    background = dipoles[0]**2 * (e + q3)**2 / (e**2 + 1)
    return background * (eps + q_formula(e, q2, q3, s))**2 / (eps**2 + 1)


# Test: direct elimination against the closed form, random strong couplings
rng = np.random.default_rng(7)
for _ in range(300):
    k = rng.uniform(0.2, 1.0, 3) * rng.choice([-1, 1], 3)
    d = rng.uniform(0.2, 1.0, 3) * rng.choice([-1, 1], 3)
    th2, th3 = rng.uniform(0.1, 1.4, 2) * rng.choice([-1, 1], 2)
    lhs = direct_sigma(th2, th3, k, d)
    rhs = closed_form_sigma(np.tan(th2), np.tan(th3) / k[1]**2, k, d)
    assert abs(lhs - rhs) < 1e-7 * (1 + abs(lhs))

# Test: values of the numerator at the poles, and the zero-counting rule
for _ in range(500):
    q2r, q3r, sr = rng.uniform(-3, 3, 3)
    coefficients = numerator_coefficients(q2r, q3r, sr)
    assert np.isclose(np.polyval(coefficients, sr),
                      (q2r - q3r) * (1 + sr**2), atol=1e-10)
    assert np.isclose(np.polyval(coefficients, -q3r),
                      (q2r + sr) * (1 + q3r**2), atol=1e-10)
    low, high = sorted([sr, -q3r])
    inside = sum(1 for z in np.roots(coefficients)
                 if abs(z.imag) < 1e-12 and low < z.real < high)
    assert (inside == 1) == ((q2r - q3r) * (q2r + sr) < 0)

# Model parameters of the worked example
couplings = (0.1, 0.3, 0.015)
dipoles = np.array([1.0, -0.04, -0.3])
mu2, mu3, gap = 0.0, 0.4, 0.072
a, b, c = couplings
q2, q3, s = reduced(couplings, dipoles)

# Test: explicit configuration interaction. Unit-spaced discrete levels and one
# discrete interloper are coupled to a flat continuum and to each other.
half_count = 20000
levels = np.arange(-half_count, half_count + 1, dtype=float)
slope, interloper_position = 0.5 * b**2, 0.3
root = np.sqrt(np.pi * slope)
to_continuum = np.append(np.full(levels.size, -a / np.pi), -b / root)
bound_dipoles = np.append(np.full(levels.size, dipoles[1]),
                          dipoles[2] * np.sqrt(np.pi / slope))
mixing = -c / root
column = sp.csr_matrix(np.full((levels.size, 1), -mixing))
ci_deviation = 0.0
for energy in (-1.3, -0.7, 0.001, 0.02, 1.002, 2.01):
    corner = sp.csr_matrix([[energy - interloper_position]])
    matrix = sp.bmat([[sp.diags(energy - levels), column],
                      [column.T, corner]], format="csc")
    response = spsolve(matrix, to_continuum)
    ci_amplitude = dipoles[0] + bound_dipoles @ response
    ci_reaction = -np.pi * (to_continuum @ response)
    ci_sigma = ci_amplitude**2 / (1 + ci_reaction**2)
    e_ci = slope * (energy - interloper_position) / b**2
    formula = closed_form_sigma(np.tan(np.pi * energy), e_ci, couplings, dipoles)
    ci_deviation = max(ci_deviation, abs(ci_sigma - formula))
# The finite level list leaves a tail of relative order 1/half_count.
assert ci_deviation < 1e-3


def nu2_of(energy):
    return 1 / np.sqrt(-2 * energy)


def nu3_of(energy):
    return 1 / np.sqrt(2 * (gap - energy))


def e_of(energy):
    return np.tan(np.pi * (nu3_of(energy) + mu3)) / b**2


def energy_at(e):
    nu3 = 3 - mu3 + np.arctan(b**2 * e) / np.pi
    return gap - 1 / (2 * nu3**2)


def spectrum(energy, k, d):
    return direct_sigma(np.pi * (nu2_of(energy) + mu2),
                        np.pi * (nu3_of(energy) + mu3), k, d)


def profile(x, base, odd, even, shift, width):
    z = (x - shift) / width
    return base + (odd * z + even) / (z**2 + 1)


def fit_line(centre, gamma, k, d):
    """Fano fit with a free constant background; returns q and width/gamma."""
    x = np.linspace(-4, 4, 81)
    y = np.array([spectrum(centre + v * gamma / 2, k, d) for v in x])
    y /= y.max()
    basis = np.column_stack([np.ones_like(x), x / (x**2 + 1), 1 / (x**2 + 1)])
    start = np.linalg.lstsq(basis, y, rcond=None)[0]
    fit, _ = curve_fit(profile, x, y, p0=[*start, 0.0, 1.0], maxfev=5000)
    q = (fit[2] + np.hypot(fit[1], fit[2])) / fit[1]
    return q, fit[4]


# Test: without the interloper every member has the same q
control_values = []
for n in (8, 16, 30):
    nu = n - mu2
    control_values.append(fit_line(-0.5 / nu**2, 2 * a**2 / (np.pi * nu**3),
                                   (a, 0.0, 0.0),
                                   np.array([dipoles[0], dipoles[1], 0.0]))[0])
assert np.allclose(control_values, q2, atol=0.01)

# Test: free fits to the three-channel spectrum against the formulas
rows = []
for n in list(range(8, 25)) + [30, 40]:
    def line_condition(energy):
        angle = np.pi * (nu2_of(energy) + mu2 - n)
        return np.sin(angle) - tau_formula(e_of(energy), a, s) * np.cos(angle)
    centre = brentq(line_condition, -0.5 / (n - mu2 - 0.2)**2,
                    -0.5 / (n - mu2 + 0.2)**2, xtol=1e-18, rtol=1e-15)
    e = e_of(centre)
    t2 = np.tan(np.pi * (nu2_of(centre) + mu2))
    gamma = 2 * w_formula(e, a, s) / (np.pi * nu2_of(centre)**3 * (1 + t2**2))
    q = q_formula(e, q2, q3, s)
    q_fit, width_ratio = fit_line(centre, gamma, couplings, dipoles)
    angle_error = abs(np.sin(np.arctan2(1, q) - np.arctan2(1, q_fit)))
    rows.append((n, centre, e, gamma, q, q_fit, angle_error, width_ratio))
# Parameters drift slightly across each fitted window, hence finite tolerances.
worst_angle = max(row[6] for row in rows)
worst_width = max(abs(row[7] - 1) for row in rows)
assert worst_angle < 0.03
assert worst_width < 0.03
assert all(np.sign(row[4]) == np.sign(row[5]) for row in rows)

nu3_centre = 3 - mu3
centre3 = energy_at(0.0)
gamma3 = 2 * b**2 / (np.pi * nu3_centre**3)
zeros = np.sort(np.roots(numerator_coefficients(q2, q3, s)).real)
threshold_e = np.tan(np.pi * (1 / np.sqrt(2 * gap) + mu3)) / b**2
limit_q = q_formula(threshold_e, q2, q3, s)
assert -q3 < zeros[0] < s < threshold_e < zeros[1] and limit_q < 0
hartree_ev = physical_constants["Hartree energy in eV"][0]

print(f"couplings a, b, c (dimensionless): {a:.3f}, {b:.3f}, {c:.3f}")
print("dipoles d1, d2, d3 (relative units): "
      + ", ".join(f"{v:.3f}" for v in dipoles))
print(f"quantum defects mu2, mu3 (dimensionless): {mu2:.2f}, {mu3:.2f}")
print(f"threshold separation (hartree): {gap:.4f}")
print(f"q2, q3, s (dimensionless): {q2:.4f}, {q3:.4f}, {s:.4f}")
print(f"interloper centre (hartree): {centre3:.7f}")
print(f"interloper nu3, nu2 at centre (dimensionless): {nu3_centre:.3f}, "
      f"{nu2_of(centre3):.3f}")
print(f"interloper width (hartree): {gamma3:.7f}")
print(f"interloper width (eV): {gamma3 * hartree_ev:.5f}")
print(f"interloper width / series spacing at centre (dimensionless): "
      f"{gamma3 * nu2_of(centre3)**3:.2f}")
for name, value in (("q infinite, background vanishes", -q3),
                    ("q zero", zeros[0]),
                    ("q infinite, line width vanishes", s)):
    position = energy_at(value)
    print(f"{name}: e={value:.4f}, energy={position:.7f} hartree "
          f"({position * hartree_ev:.5f} eV), nu2={nu2_of(position):.3f}")
print(f"second zero of q, e (dimensionless): {zeros[1]:.4f}")
print("n | energy (hartree) | e | width (hartree) | q formula | q fitted")
for n, centre, e, gamma, q, q_fit, _, _ in rows:
    print(f"{n:2d} | {centre:.7f} | {e:7.4f} | {gamma:.3e} | "
          f"{q:9.4f} | {q_fit:9.4f}")
print(f"series limit: e={threshold_e:.4f}, q={limit_q:.4f} (dimensionless)")
print("control q without interloper, n=8, 16, 30 (dimensionless): "
      + ", ".join(f"{v:.4f}" for v in control_values))
print(f"largest fit deviation in arccot q, as sine (dimensionless): "
      f"{worst_angle:.2e}")
print(f"largest relative deviation of fitted width (dimensionless): "
      f"{worst_width:.2e}")
print(f"largest deviation from configuration interaction (relative units): "
      f"{ci_deviation:.2e}")
print("verified")
```

Output:

```
couplings a, b, c (dimensionless): 0.100, 0.300, 0.015
dipoles d1, d2, d3 (relative units): 1.000, -0.040, -0.300
quantum defects mu2, mu3 (dimensionless): 0.00, 0.40
threshold separation (hartree): 0.0720
q2, q3, s (dimensionless): 0.4000, 1.0000, 0.5000
interloper centre (hartree): -0.0019645
interloper nu3, nu2 at centre (dimensionless): 2.600, 15.954
interloper width (hartree): 0.0032599
interloper width (eV): 0.08871
interloper width / series spacing at centre (dimensionless): 13.24
q infinite, background vanishes: e=-1.0000, energy=-0.0036173 hartree (-0.09843 eV), nu2=11.757
q zero: e=-0.0655, energy=-0.0020714 hartree (-0.05637 eV), nu2=15.536
q infinite, line width vanishes: e=0.5000, energy=-0.0011568 hartree (-0.03148 eV), nu2=20.791
second zero of q, e (dimensionless): 3.8155
n | energy (hartree) | e | width (hartree) | q formula | q fitted
 8 | -0.0078108 | -3.4963 | 1.501e-05 |    1.0058 |    1.0074
 9 | -0.0061711 | -2.5175 | 1.083e-05 |    1.3565 |    1.3618
10 | -0.0049983 | -1.8220 | 7.942e-06 |    2.0752 |    2.0917
11 | -0.0041305 | -1.3063 | 5.762e-06 |    4.5939 |    4.6606
12 | -0.0034705 | -0.9121 | 4.007e-06 |  -12.9047 |  -12.8477
13 | -0.0029570 | -0.6035 | 2.584e-06 |   -2.1732 |   -2.1809
14 | -0.0025497 | -0.3570 | 1.510e-06 |   -0.8830 |   -0.8801
15 | -0.0022212 | -0.1571 | 7.942e-07 |   -0.2627 |   -0.2593
16 | -0.0019524 |  0.0075 | 3.768e-07 |    0.2240 |    0.2254
17 | -0.0017295 |  0.1445 | 1.603e-07 |    0.7580 |    0.7584
18 | -0.0015428 |  0.2599 | 5.893e-08 |    1.5298 |    1.5301
19 | -0.0013847 |  0.3579 | 1.660e-08 |    3.0354 |    3.0358
20 | -0.0012498 |  0.4419 | 2.244e-09 |    8.1781 |    8.1789
21 | -0.0011336 |  0.5145 | 1.136e-10 |  -34.9688 |  -34.9718
22 | -0.0010329 |  0.5775 | 2.693e-09 |   -6.8116 |   -6.8121
23 | -0.0009451 |  0.6327 | 6.574e-09 |   -4.1042 |   -4.1045
24 | -0.0008680 |  0.6812 | 1.032e-08 |   -3.0738 |   -3.0739
30 | -0.0005555 |  0.8788 | 1.909e-08 |   -1.5587 |   -1.5587
40 | -0.0003125 |  1.0338 | 1.370e-08 |   -1.1267 |   -1.1267
series limit: e=1.2349, q=-0.8174 (dimensionless)
control q without interloper, n=8, 16, 30 (dimensionless): 0.4006, 0.4003, 0.4001
largest fit deviation in arccot q, as sine (dimensionless): 3.23e-03
largest relative deviation of fitted width (dimensionless): 6.29e-03
largest deviation from configuration interaction (relative units): 1.75e-05
verified
```
